\section*{Bonding--antibonding splitting of an ionised donor pair}

\subsection*{Model and result}

Two donor cores, each of charge $+q$, sit a distance $R$ apart in a crystal of static dielectric constant $\varepsilon$. One electron is bound to the pair; the other has been removed. The electron belongs to one isotropic parabolic band minimum of effective mass $m^*$. SI units are used, $q$ is the elementary charge and $\mathrm e$ is Euler's number. Energies count from the band edge and include the repulsion of the cores.

Units of length and energy:
\begin{equation}
a=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{m^*q^2},\qquad
E_a=\frac{q^2}{4\pi\varepsilon_0\varepsilon a}=2\,\mathrm{Ry}^*,\qquad x=\frac Ra .
\end{equation}
In these units
\begin{equation}
H=-\tfrac12\nabla^2-\frac1{r_a}-\frac1{r_b}+\frac1x ,
\label{eq:H}
\end{equation}
with $r_a,r_b$ the distances to the cores. A single donor has the ground state $\varphi=\mathrm e^{-r}/\sqrt\pi$ with energy $-\tfrac12$.

$H$ commutes with the reflection that exchanges the cores. Let $E_g$ be its lowest even level (bonding) and $E_u$ its lowest odd level (antibonding). The result for large $x$ is
\begin{equation}
\Delta=E_u-E_g\simeq\kappa\,x\,\mathrm e^{-x}\,E_a .
\label{eq:law}
\end{equation}
Two frozen donor orbitals (LCAO) give this law with $\kappa=4/3$. The surface integral, which lets the far core reshape the orbital, gives the leading coefficient of $H$ itself, $\kappa=4/\mathrm e=$ 1.47.

\subsection*{Derivation 1: two frozen orbitals}

\textbf{Trial space.} Take $\varphi_a=\varphi(r_a)$ and $\varphi_b=\varphi(r_b)$. Reflection symmetry fixes the combinations
\begin{equation}
\psi_\pm=\frac{\varphi_a\pm\varphi_b}{\sqrt{2(1\pm S)}},\qquad S=\int\varphi_a\varphi_b\,dV .
\end{equation}
Define two further integrals,
\begin{equation}
C=\int\frac{\varphi_a^2}{r_b}\,dV,\qquad I=\int\frac{\varphi_a\varphi_b}{r_a}\,dV .
\end{equation}

\textbf{Matrix elements.} Each orbital solves its own one-centre problem, so
\begin{equation}
H\varphi_a=\Bigl(-\tfrac12+\frac1x-\frac1{r_b}\Bigr)\varphi_a,\qquad
H\varphi_b=\Bigl(-\tfrac12+\frac1x-\frac1{r_a}\Bigr)\varphi_b .
\end{equation}
Projection on $\varphi_a$ gives
\begin{equation}
H_{aa}=-\tfrac12+\frac1x-C,\qquad
H_{ab}=\Bigl(-\tfrac12+\frac1x\Bigr)S-I .
\end{equation}
With $E_\pm=(H_{aa}\pm H_{ab})/(1\pm S)$,
\begin{equation}
E_\pm=-\tfrac12+\frac1x-\frac{C\pm I}{1\pm S}.
\label{eq:Epm}
\end{equation}
The upper sign is the bonding level.

\textbf{Overlap and exchange-type integral.} Use spheroidal coordinates
\begin{equation}
\xi=\frac{r_a+r_b}{x}\ge1,\quad \eta=\frac{r_a-r_b}{x}\in[-1,1],\quad
dV=\frac{x^3}{8}(\xi^2-\eta^2)\,d\xi\,d\eta\,d\phi .
\label{eq:sph}
\end{equation}
Here $\varphi_a\varphi_b=\mathrm e^{-x\xi}/\pi$. The azimuth contributes $2\pi$, hence
\begin{equation}
S=\frac{x^3}{4}\int_1^\infty\!\!\int_{-1}^{1}(\xi^2-\eta^2)\,\mathrm e^{-x\xi}\,d\eta\,d\xi
=\Bigl(1+x+\frac{x^2}{3}\Bigr)\mathrm e^{-x}.
\end{equation}
Since $1/r_a=2/[x(\xi+\eta)]$, one factor of $\xi^2-\eta^2$ cancels:
\begin{equation}
I=\frac{x^2}{2}\int_1^\infty\!\!\int_{-1}^{1}(\xi-\eta)\,\mathrm e^{-x\xi}\,d\eta\,d\xi
=(1+x)\,\mathrm e^{-x}.
\end{equation}

\textbf{Coulomb integral.} $C$ is the potential of the spherical density $\varphi_a^2$ at distance $x$ from its centre. Shells inside $x$ act as a point charge; shells outside contribute their constant interior potential:
\begin{equation}
C=\frac1x\int_0^x4r^2\mathrm e^{-2r}dr+\int_x^\infty4r\,\mathrm e^{-2r}dr
=\frac1x\bigl[1-(1+x)\,\mathrm e^{-2x}\bigr].
\end{equation}

\textbf{Splitting.} Subtracting the two levels (\ref{eq:Epm}),
\begin{equation}
\Delta_1=E_--E_+=\frac{C+I}{1+S}-\frac{C-I}{1-S}=\frac{2(I-CS)}{1-S^2}.
\label{eq:D1}
\end{equation}
For large $x$, replace $C$ by $1/x$ and $1-S^2$ by 1; both changes are exponentially small. Then
\begin{equation}
I-\frac Sx=\mathrm e^{-x}\Bigl(1+x-\frac1x-1-\frac x3\Bigr)
=\mathrm e^{-x}\Bigl(\frac{2x}{3}-\frac1x\Bigr),
\end{equation}
so that
\begin{equation}
\Delta_1\simeq\frac43\,x\,\mathrm e^{-x}\,E_a .
\label{eq:43}
\end{equation}
One third of the leading term of $I$ is cancelled by the overlap term $CS$. Dropping the overlap would give $2$ in place of $4/3$.

\subsection*{Derivation 2: flux through the midplane}

\textbf{Surface identity.} Put core $a$ at $z=-x/2$ and core $b$ at $z=+x/2$. Let $\psi_g,\psi_u$ be the real normalised eigenfunctions for $E_g,E_u$, both positive at $z<0$. Multiply each eigenvalue equation by the other function, subtract, and integrate over $z<0$. The potential cancels and Green's theorem leaves the midplane:
\begin{equation}
(E_u-E_g)\int_{z<0}\psi_g\psi_u\,dV
=-\tfrac12\int_{z=0}\psi_g\,\partial_z\psi_u\,dA .
\label{eq:green}
\end{equation}
The second surface term is absent because $\psi_u=0$ at $z=0$.

Form the localised functions
\begin{equation}
\Phi=\frac{\psi_g+\psi_u}{\sqrt2},\qquad \Phi'=\frac{\psi_g-\psi_u}{\sqrt2}.
\end{equation}
$\Phi$ sits on core $a$, and $\Phi'$ is its mirror image. At $z=0$ one has $\psi_g=\sqrt2\,\Phi$ and $\partial_z\psi_u=\sqrt2\,\partial_z\Phi$. With $w=\int_{z>0}\Phi^2dV$, the volume integral in (\ref{eq:green}) is
\begin{equation}
\tfrac12\int_{z<0}(\Phi^2-\Phi'^2)\,dV=\tfrac12(1-2w).
\end{equation}
Therefore
\begin{equation}
\Delta=-\frac{2}{1-2w}\int_{z=0}\Phi\,\partial_z\Phi\,dA .
\label{eq:HH}
\end{equation}
For localised $\Phi$, $w\to0$ as $x\to\infty$. The task is now to find $\Phi$ at the midplane.

\textbf{Equation for the localised function.} From the definitions,
\begin{equation}
H\Phi=\tfrac12(E_g+E_u)\Phi-\tfrac12\Delta\,\Phi' .
\end{equation}
At $z\le0$, $|\Phi'|\le\Phi$, so the last term is exponentially small compared with $\Phi$. The mean level is $-\tfrac12+O(x^{-4})$ for two reasons:
\begin{itemize}
\item To first order, the spherical density on $a$ acts on core $b$ as a point charge, up to its exponential tail. Attraction and core repulsion then cancel.
\item The field of core $b$ at $a$ is $x^{-2}$, and it shifts a spherical state in second order.
\end{itemize}
Over a path of length $O(x)$ this shift changes $\ln\Phi$ by $O(x^{-3})$ and drops out.

Write $\Phi=\varphi(r)\,\chi$ with $r=r_a$. Because $\nabla\varphi=-\varphi\,\hat{\mathbf r}$,
\begin{equation}
\frac{\partial\chi}{\partial r}=\Bigl(\frac1{r_b}-\frac1x\Bigr)\chi+\tfrac12\nabla^2\chi .
\label{eq:transport}
\end{equation}

\textbf{Leading solution.} Drop $\nabla^2\chi$ and integrate along a ray from core $a$ at angle $\theta$ to the axis. The normalisation lies near $a$, so $\chi=1$ at $r=0$. With $s=r/x$,
\begin{equation}
\ln\chi=\int_0^s\Bigl(\frac1{\sqrt{1-2s'\cos\theta+s'^2}}-1\Bigr)ds' .
\label{eq:chi}
\end{equation}
This depends on $r$ only through $r/x$. Hence $\nabla^2\chi=O(x^{-2})$ between $a$ and the midplane. Integrated over a path of length $O(x)$, the dropped term changes $\ln\chi$ by $O(1/x)$, which does not affect the leading coefficient.

On the axis
\begin{equation}
\chi=\frac{\mathrm e^{-r/x}}{1-r/x},\qquad
\chi\Bigl(\frac x2\Bigr)=\frac{2}{\sqrt{\mathrm e}},\qquad \chi^2\Bigl(\frac x2\Bigr)=\frac4{\mathrm e}.
\label{eq:chimid}
\end{equation}
The attraction of core $b$ raises the tail at the midplane by this factor.

\textbf{Surface integral.} At distance $\rho$ from the axis in the midplane, $r=\sqrt{\rho^2+x^2/4}\simeq x/2+\rho^2/x$. The weight $\mathrm e^{-2r}$ confines the integral to $\rho^2=O(x)$, that is $\theta^2=O(1/x)$. To leading order $\chi^2$ may then be taken at its axial value. The derivative of $\chi$ is $O(1/x)$ relative to that of $\varphi$, for which $\partial_z\varphi=-(x/2r)\varphi$. With $\rho\,d\rho=r\,dr$,
\begin{equation}
\Delta\simeq2\cdot\frac4{\mathrm e}\int_{x/2}^\infty\frac{\mathrm e^{-2r}}{\pi}\,\frac{x}{2r}\,2\pi r\,dr
=\frac4{\mathrm e}\,x\,\mathrm e^{-x}\,E_a .
\label{eq:4e}
\end{equation}

\textbf{Why the coefficients differ.} Setting $\chi=1$ in (\ref{eq:HH}) gives $\kappa=1$, whereas the same frozen orbitals gave $4/3$ in (\ref{eq:43}). There is no contradiction: identity (\ref{eq:green}) needs eigenfunctions of $H$, and the frozen combinations are not eigenfunctions. The factor $\chi^2$ supplies what the frozen tail lacks.

\subsection*{What each route assumes}

\textbf{Both.} One isotropic parabolic band minimum; a uniform static $\varepsilon$ at all distances; point-charge cores without a short-range potential; fixed cores; one electron.

\textbf{Derivation 1.}
\begin{itemize}
\item The electron stays in the span of two unperturbed donor orbitals.
\item Within that space, (\ref{eq:Epm}) and (\ref{eq:D1}) hold at every $x>0$. Large $x$ enters at (\ref{eq:43}).
\item By the variational theorem, applied in each parity class, $E_+\ge E_g$ and $E_-\ge E_u$. A difference of two upper bounds is not itself a bound, so $\Delta_1$ may err in either direction.
\end{itemize}

\textbf{Derivation 2.}
\begin{itemize}
\item $\psi_g$ and $\psi_u$ are eigenfunctions of (\ref{eq:H}); no trial space is chosen.
\item $\Phi$ is localised on one core, so that $w\to0$.
\item $x\gg1$ is used in (\ref{eq:chi}) and in the surface integral. The outcome is the leading term, with relative corrections of order $1/x$.
\end{itemize}

\subsection*{A close donor pair in silicon}

Take a model P pair at $R=$ 8 nm. The compiled dielectric constant of silicon is 11.7 (300 K, listed by the Ioffe Institute). The isotropic mass $m^*=$ 0.3 $m_e$ is an assumed parameter, so the energies below belong to the model. They follow as
\begin{itemize}
\item $a=$ 2.06 nm, $x=$ 3.88, $E_a=$ 59.6 meV, $\mathrm{Ry}^*=$ 29.8 meV;
\item $S=$ 0.205, $C=$ 0.257, $I=$ 0.101, the last two in units of $E_a$;
\item $E_+=$ −32.2 meV and $E_-=$ −26.2 meV from (\ref{eq:Epm}).
\end{itemize}

\textbf{Numerical check.} Let $\epsilon$ be the energy without the core repulsion, in units of $E_a$. In the coordinates (\ref{eq:sph}), for states without azimuthal dependence, the eigenvalue equation of (\ref{eq:H}) becomes
\begin{equation}
-\bigl[\partial_\xi(\xi^2-1)\partial_\xi+\partial_\eta(1-\eta^2)\partial_\eta+2x\xi\bigr]\psi
=\frac{x^2\epsilon}{2}\,(\xi^2-\eta^2)\,\psi .
\end{equation}
It is diagonalised in the products $\mathrm e^{-t/2}L_m(t)P_l(\eta)$ with $t=x(\xi-1)$, Laguerre index $m=0,\dots,7$ and Legendre index $l=0,\dots,11$. The two lowest levels give $\Delta$.

\begin{center}
\begin{tabular}{lccc}
 & $\Delta$ (meV), pair & $\kappa$, pair & $\kappa$, $x=10$\\
\hline
LCAO, (\ref{eq:D1}) & 6.02 & 1.26 & 1.31\\
LCAO, leading term (\ref{eq:43}) & 6.39 & 1.33 & 1.33\\
Surface integral, (\ref{eq:4e}) & 7.05 & 1.47 & 1.47\\
Diagonalisation & 6.57 & 1.37 & 1.49
\end{tabular}
\end{center}

Here $\kappa=\Delta/(x\,\mathrm e^{-x}E_a)$. For the pair, the diagonalised splitting lies between the LCAO value (\ref{eq:D1}) and the surface value (\ref{eq:4e}). At $x=10$ it agrees with $4/\mathrm e$ to within 3 per cent.